# A failing check and its repair

Subject: Why a sloped surface under a vertical ion beam lowers at J Y(θ)/n.

```python
"""
Result under test: a surface z = h(x,t) under a vertical ion beam obeys
    dh/dt at fixed x = -J Y(theta) / n
J: ions per horizontal area and time; Y: formula units removed per ion;
n: formula units per volume; theta: angle between surface normal and vertical.
The normal recession speed is J Y cos(theta) / n.
Example: argon-ion milling of GaN, rough inputs and a model angular yield.
Lengths are in nm and times in s unless a label says otherwise.
"""
import numpy as np
from scipy.constants import e as elementary_charge
from scipy.interpolate import CubicSpline

# Rough example inputs
current_mA_cm2 = 0.5
yield_flat = 0.5
lattice_a, lattice_c = 0.319, 0.519
yield_f, yield_b = 1.8, 0.8
facet_deg = 40.0
etch_time = 60.0
beam_spread = 0.05       # rms transverse/vertical velocity ratio, per axis
cascade_size = 2.0

flux = current_mA_cm2 * 10.0 / elementary_charge * 1e-18
cell_volume = np.sqrt(3.0) / 2.0 * lattice_a**2 * lattice_c
density = 2.0 / cell_volume       # two GaN units per wurtzite cell
rate_flat = flux * yield_flat / density


def sputter_yield(cosine):
    return (yield_flat * cosine**(-yield_f)
            * np.exp(-yield_b * (1.0 / cosine - 1.0)))


def vertical_rate(slope):
    return flux * sputter_yield(1.0 / np.sqrt(1.0 + slope**2)) / density


def rate_derivative(slope):
    q = np.sqrt(1.0 + slope**2)
    return vertical_rate(slope) * (yield_f / q - yield_b) * slope / q


# Ray counting: flux received per true area of a tilted unit square
def counted_flux_ratio(theta, tx):
    count = 1000
    spacing = 2.0 / count
    axis = -1.0 + (np.arange(count) + 0.37) * spacing
    start_x, start_y = np.meshgrid(axis, axis, indexing="ij")
    normal_x, normal_z = -np.sin(theta), np.cos(theta)
    path = (-(start_x * normal_x + normal_z)
            / (tx * normal_x - normal_z))
    hit_x, hit_z = start_x + path * tx, 1.0 - path
    along = hit_x * np.cos(theta) + hit_z * np.sin(theta)
    inside = (np.abs(along) < 0.5) & (np.abs(start_y) < 0.5)
    return inside.sum() * spacing**2


ray_error = 0.0
for degrees, tx in [(0, 0), (25, 0), (40, 0), (65, 0), (40, 0.15), (60, -0.1)]:
    theta = np.radians(degrees)
    expected = np.cos(theta) * (1.0 + np.tan(theta) * tx)
    ray_error = max(ray_error, abs(counted_flux_ratio(theta, tx) - expected))
# The finite ray grid can miscount one row at each patch edge.
assert ray_error < 0.005

# A periodic curve whose points move along their own normals
wavelength, amplitude, points = 400.0, 60.0, 256
wave_number = 2.0 * np.pi / wavelength
label = np.arange(points) * wavelength / points
frequencies = 2.0 * np.pi * np.fft.fftfreq(points, wavelength / points)
frequencies[points // 2] = 0.0


def initial_height(x):
    return amplitude * np.cos(wave_number * x)


def initial_slope(x):
    return -amplitude * wave_number * np.sin(wave_number * x)


def periodic_derivative(values):
    return np.fft.ifft(1j * frequencies * np.fft.fft(values)).real


def move_curve(normal_speed, duration, steps):
    state = np.array([label, initial_height(label)])
    dt = duration / steps

    def velocity(current):
        dx = 1.0 + periodic_derivative(current[0] - label)
        dz = periodic_derivative(current[1])
        length = np.hypot(dx, dz)
        speed = normal_speed(dx / length)
        return np.array([speed * dz / length, -speed * dx / length])

    for _ in range(steps):
        k1 = velocity(state)
        k2 = velocity(state + 0.5 * dt * k1)
        k3 = velocity(state + 0.5 * dt * k2)
        k4 = velocity(state + dt * k3)
        state = state + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6.0
    return state


def beam_normal_speed(cosine):
    return flux * cosine * sputter_yield(cosine) / density


short_time = 1e-3
x, z = move_curve(beam_normal_speed, short_time, 1)
measured_rate = (initial_height(x) - z) / short_time
short_error = np.max(np.abs(
    measured_rate / vertical_rate(initial_slope(x)) - 1.0))
# First-order error comes from the finite time interval.
assert short_error < 1e-4

# Without flux projection, a constant normal speed leaves 1/cos(theta)
x, z = move_curve(lambda c: rate_flat * np.ones_like(c), short_time, 1)
measured_rate = (initial_height(x) - z) / short_time
isotropic_error = np.max(np.abs(
    measured_rate / (rate_flat * np.sqrt(1.0 + initial_slope(x)**2)) - 1.0))
assert isotropic_error < 1e-4

# With constant yield, the whole profile descends rigidly
x, z = move_curve(lambda c: rate_flat * c, etch_time, 200)
rigid_error = np.max(np.abs(z - initial_height(x) + rate_flat * etch_time))
assert rigid_error < 1e-5

# Long-time solution of the height equation by characteristics
x, z = move_curve(beam_normal_speed, etch_time, 200)
origin = np.linspace(-wavelength, 2.0 * wavelength, 6001)
p = initial_slope(origin)
char_x = origin + rate_derivative(p) * etch_time
char_z = (initial_height(origin)
          + (p * rate_derivative(p) - vertical_rate(p)) * etch_time)
assert np.all(np.diff(char_x) > 0.0)
long_error = np.max(np.abs(z - CubicSpline(char_x, char_z)(x)))
assert long_error < 1e-5

# Angle of largest yield: formula against a direct search
peak_deg = np.degrees(np.arccos(yield_b / yield_f))
search_deg = np.linspace(0.0, 85.0, 85001)
found_deg = search_deg[np.argmax(sputter_yield(np.cos(np.radians(search_deg))))]
assert abs(found_deg - peak_deg) < 0.002


# Cosine emission: fraction leaving a tilted plane below the horizontal
def view_factor(theta):
    return (1.0 - np.cos(theta)) / 2.0


facet = np.radians(facet_deg)
grid = (np.arange(1000) + 0.5) / 1000
polar, azimuth = np.meshgrid(grid * np.pi / 2, grid * 2 * np.pi, indexing="ij")
upward = (np.cos(polar) * np.cos(facet)
          + np.sin(polar) * np.cos(azimuth) * np.sin(facet))
weight = np.cos(polar) * np.sin(polar) / np.pi
view_numeric = np.sum(weight * (upward < 0)) * np.pi**2 / 1000**2
assert abs(view_numeric - view_factor(facet)) < 1e-3


# Average over beam directions at fixed ion flux per horizontal area
def spread_change(theta):
    nodes, weights = np.polynomial.hermite_e.hermegauss(9)
    tx, ty = np.meshgrid(nodes * beam_spread, nodes * beam_spread,
                         indexing="ij")
    weights_2d = np.outer(weights, weights) / np.sum(weights)**2
    projection = 1.0 + np.tan(theta) * tx
    cosine = projection * np.cos(theta) / np.sqrt(1.0 + tx**2 + ty**2)
    average = np.sum(weights_2d * projection * sputter_yield(cosine))
    return average / sputter_yield(np.cos(theta)) - 1.0


facet_rate = vertical_rate(np.tan(facet))
facet_yield = sputter_yield(np.cos(facet))
facet_normal = beam_normal_speed(np.cos(facet))
slopes = np.linspace(0.0, np.tan(facet), 2001)
edge_reach = np.max(np.abs(rate_derivative(slopes))) * etch_time
redeposit_facet = (yield_flat * view_factor(facet)
                   / (facet_yield * np.cos(facet)))
redeposit_floor = (facet_yield * np.cos(facet) * view_factor(facet)
                   / yield_flat)
smallest_radius = 1.0 / (amplitude * wave_number**2)

print("INPUTS (rough GaN milling values; model angular yield)")
print(f"ion current density: {current_mA_cm2:.2f} mA/cm2")
print(f"yield at normal incidence: {yield_flat:.2f} GaN units/ion")
print(f"lattice constants a, c: {lattice_a:.3f}, {lattice_c:.3f} nm")
print(f"yield parameters f, b: {yield_f:.1f}, {yield_b:.1f} (no unit)")
print(f"facet angle: {facet_deg:.1f} deg; etch time: {etch_time:.0f} s")
print("DERIVED VALUES")
print(f"ion flux J: {flux:.3f} ions/(nm2 s)")
print(f"cell volume: {cell_volume:.5f} nm3")
print(f"density n: {density:.3f} GaN units/nm3")
print(f"angle of largest yield: {peak_deg:.2f} deg")
print("ANGLE TABLE")
print("deg | cos | ions/(nm2 s) true area | Y units/ion | normal nm/s | vertical nm/s")
for degrees in [0, 20, 40, 60, 75]:
    theta = np.radians(degrees)
    cosine = np.cos(theta)
    print(f"{degrees:2d} | {cosine:.4f} | {flux*cosine:.3f} | "
          f"{sputter_yield(cosine):.4f} | {beam_normal_speed(cosine):.4f} | "
          f"{vertical_rate(np.tan(theta)):.4f}")
print("FACET AND FLOOR")
print(f"floor rate: {rate_flat:.4f} nm/s = {rate_flat*60:.2f} nm/min")
print(f"facet vertical rate: {facet_rate:.4f} nm/s = {facet_rate*60:.2f} nm/min")
print(f"floor drop: {rate_flat*etch_time:.2f} nm")
print(f"facet vertical drop: {facet_rate*etch_time:.2f} nm")
print(f"facet normal recession: {facet_normal*etch_time:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"beam spread per axis: {beam_spread:.3f} (velocity ratio)")
print(f"spread changes facet rate by: {100*spread_change(facet):.3f} %")
print(f"spread changes 60 deg rate by: {100*spread_change(np.pi/3):.3f} %")
print(f"facet-to-floor view factor: {view_factor(facet):.4f}")
print(f"redeposition/removal on facet, full sticking, very wide floor: {100*redeposit_facet:.2f} %")
print(f"redeposition/removal at floor foot, full sticking: {100*redeposit_floor:.2f} %")
print(f"edge influence distance bound: {edge_reach:.2f} nm")
print(f"cascade size, rough: {cascade_size:.1f} nm")
print(f"ripple smallest initial radius: {smallest_radius:.2f} nm")
print(f"cascade size/initial radius: {100*cascade_size/smallest_radius:.2f} %")
print("TESTS")
print(f"ripple wavelength, amplitude: {wavelength:.0f}, {amplitude:.0f} nm")
print(f"ripple steepest angle: {np.degrees(np.arctan(amplitude*wave_number)):.2f} deg")
print(f"ray-count largest error: {ray_error:.5f} (flux ratio)")
print(f"short-time law largest relative error: {short_error:.2e}")
print(f"constant-normal-speed relative error: {isotropic_error:.2e}")
print(f"constant-yield rigid descent error: {rigid_error:.2e} nm")
print(f"long-time profile error: {long_error:.2e} nm")
print(f"view factor by quadrature: {view_numeric:.4f}")
print("done: every assertion held")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 129, in <module>
    assert rigid_error < 1e-5
           ^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The failed assertion came from the numerical motion of the curve, not from the physics: with constant yield, rigid descent follows exactly from the height law. Analysis of the scheme, not a separate run, points to its free-moving points: their normals were recomputed by Fourier differentiation, which breaks the product rule near the mesh limit and lets rounding errors grow over the 60 s integration. The new program still displaces the curve along its normals, but it measures the resulting height change by spline interpolation at fixed horizontal positions and advances the heights there, so mesh distortion cannot accumulate. The same limits and the same long-time solution are tested; the two long-time tolerances are unchanged, and the two instantaneous-rate tolerances are tightened from 1e-4 to 1e-6 because a centred displacement replaces a one-sided time step.

The change:

```diff
@@ -65,10 +65,8 @@
 assert ray_error < 0.005
 
-# A periodic curve whose points move along their own normals
-wavelength, amplitude, points = 400.0, 60.0, 256
+# A periodic ripple, followed at fixed horizontal positions
+wavelength, amplitude, points = 400.0, 60.0, 512
 wave_number = 2.0 * np.pi / wavelength
-label = np.arange(points) * wavelength / points
-frequencies = 2.0 * np.pi * np.fft.fftfreq(points, wavelength / points)
-frequencies[points // 2] = 0.0
+position = np.arange(points) * wavelength / points
 
 
@@ -81,26 +79,33 @@
 
 
-def periodic_derivative(values):
-    return np.fft.ifft(1j * frequencies * np.fft.fft(values)).real
-
-
-def move_curve(normal_speed, duration, steps):
-    state = np.array([label, initial_height(label)])
+def periodic_spline(x, z):
+    return CubicSpline(np.append(x, x[0] + wavelength),
+                       np.append(z, z[0]), bc_type="periodic")
+
+
+def measured_lowering_rate(height, normal_speed):
+    """Displace the curve along its normals; read heights at fixed x."""
+    slope = periodic_spline(position, height)(position, 1)
+    length = np.sqrt(1.0 + slope**2)
+    speed = normal_speed(1.0 / length)
+    interval = 0.01
+    heights = []
+    for dt in (-interval, interval):
+        moved_x = position + dt * speed * slope / length
+        moved_z = height - dt * speed / length
+        heights.append(periodic_spline(moved_x, moved_z)(position))
+    return (heights[0] - heights[1]) / (2.0 * interval)
+
+
+def etch_profile(normal_speed, duration, steps):
+    height = initial_height(position)
     dt = duration / steps
-
-    def velocity(current):
-        dx = 1.0 + periodic_derivative(current[0] - label)
-        dz = periodic_derivative(current[1])
-        length = np.hypot(dx, dz)
-        speed = normal_speed(dx / length)
-        return np.array([speed * dz / length, -speed * dx / length])
-
     for _ in range(steps):
-        k1 = velocity(state)
-        k2 = velocity(state + 0.5 * dt * k1)
-        k3 = velocity(state + 0.5 * dt * k2)
-        k4 = velocity(state + dt * k3)
-        state = state + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6.0
-    return state
+        k1 = -measured_lowering_rate(height, normal_speed)
+        k2 = -measured_lowering_rate(height + 0.5 * dt * k1, normal_speed)
+        k3 = -measured_lowering_rate(height + 0.5 * dt * k2, normal_speed)
+        k4 = -measured_lowering_rate(height + dt * k3, normal_speed)
+        height = height + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6.0
+    return height
 
 
@@ -109,26 +114,25 @@
 
 
-short_time = 1e-3
-x, z = move_curve(beam_normal_speed, short_time, 1)
-measured_rate = (initial_height(x) - z) / short_time
-short_error = np.max(np.abs(
-    measured_rate / vertical_rate(initial_slope(x)) - 1.0))
-# First-order error comes from the finite time interval.
-assert short_error < 1e-4
+start_height = initial_height(position)
+start_slope = initial_slope(position)
+measured = measured_lowering_rate(start_height, beam_normal_speed)
+short_error = np.max(np.abs(measured / vertical_rate(start_slope) - 1.0))
+assert short_error < 1e-6
 
 # Without flux projection, a constant normal speed leaves 1/cos(theta)
-x, z = move_curve(lambda c: rate_flat * np.ones_like(c), short_time, 1)
-measured_rate = (initial_height(x) - z) / short_time
+measured = measured_lowering_rate(
+    start_height, lambda c: rate_flat * np.ones_like(c))
 isotropic_error = np.max(np.abs(
-    measured_rate / (rate_flat * np.sqrt(1.0 + initial_slope(x)**2)) - 1.0))
-assert isotropic_error < 1e-4
+    measured / (rate_flat * np.sqrt(1.0 + start_slope**2)) - 1.0))
+assert isotropic_error < 1e-6
 
 # With constant yield, the whole profile descends rigidly
-x, z = move_curve(lambda c: rate_flat * c, etch_time, 200)
-rigid_error = np.max(np.abs(z - initial_height(x) + rate_flat * etch_time))
+final_height = etch_profile(lambda c: rate_flat * c, etch_time, 200)
+rigid_error = np.max(np.abs(
+    final_height - start_height + rate_flat * etch_time))
 assert rigid_error < 1e-5
 
 # Long-time solution of the height equation by characteristics
-x, z = move_curve(beam_normal_speed, etch_time, 200)
+final_height = etch_profile(beam_normal_speed, etch_time, 200)
 origin = np.linspace(-wavelength, 2.0 * wavelength, 6001)
 p = initial_slope(origin)
@@ -137,5 +141,6 @@
           + (p * rate_derivative(p) - vertical_rate(p)) * etch_time)
 assert np.all(np.diff(char_x) > 0.0)
-long_error = np.max(np.abs(z - CubicSpline(char_x, char_z)(x)))
+long_error = np.max(np.abs(
+    final_height - CubicSpline(char_x, char_z)(position)))
 assert long_error < 1e-5
 
@@ -225,5 +230,5 @@
 print(f"ripple steepest angle: {np.degrees(np.arctan(amplitude*wave_number)):.2f} deg")
 print(f"ray-count largest error: {ray_error:.5f} (flux ratio)")
-print(f"short-time law largest relative error: {short_error:.2e}")
+print(f"instantaneous law largest relative error: {short_error:.2e}")
 print(f"constant-normal-speed relative error: {isotropic_error:.2e}")
 print(f"constant-yield rigid descent error: {rigid_error:.2e} nm")
```

The mended program passes:

```
INPUTS (rough GaN milling values; model angular yield)
ion current density: 0.50 mA/cm2
yield at normal incidence: 0.50 GaN units/ion
lattice constants a, c: 0.319, 0.519 nm
yield parameters f, b: 1.8, 0.8 (no unit)
facet angle: 40.0 deg; etch time: 60 s
DERIVED VALUES
ion flux J: 31.208 ions/(nm2 s)
cell volume: 0.04574 nm3
density n: 43.727 GaN units/nm3
angle of largest yield: 63.61 deg
ANGLE TABLE
deg | cos | ions/(nm2 s) true area | Y units/ion | normal nm/s | vertical nm/s
 0 | 1.0000 | 31.208 | 0.5000 | 0.3568 | 0.3568
20 | 0.9397 | 29.326 | 0.5312 | 0.3563 | 0.3791
40 | 0.7660 | 23.906 | 0.6327 | 0.3459 | 0.4516
60 | 0.5000 | 15.604 | 0.7823 | 0.2792 | 0.5583
75 | 0.2588 | 8.077 | 0.5763 | 0.1064 | 0.4113
FACET AND FLOOR
floor rate: 0.3568 nm/s = 21.41 nm/min
facet vertical rate: 0.4516 nm/s = 27.09 nm/min
floor drop: 21.41 nm
facet vertical drop: 27.09 nm
facet normal recession: 20.75 nm
NEGLECTED EFFECTS
beam spread per axis: 0.050 (velocity ratio)
spread changes facet rate by: 0.078 %
spread changes 60 deg rate by: -0.612 %
facet-to-floor view factor: 0.1170
redeposition/removal on facet, full sticking, very wide floor: 12.07 %
redeposition/removal at floor foot, full sticking: 11.34 %
edge influence distance bound: 10.10 nm
cascade size, rough: 2.0 nm
ripple smallest initial radius: 67.55 nm
cascade size/initial radius: 2.96 %
TESTS
ripple wavelength, amplitude: 400, 60 nm
ripple steepest angle: 43.30 deg
ray-count largest error: 0.00140 (flux ratio)
instantaneous law largest relative error: 8.83e-11
constant-normal-speed relative error: 1.77e-10
constant-yield rigid descent error: 3.31e-09 nm
long-time profile error: 7.46e-09 nm
view factor by quadrature: 0.1170
done: every assertion held
```
